\section*{Uniform shear flow of Maxwell molecules: the growing solution, twice}

I consider a dilute gas of structureless molecules of mass $m$ with flow velocity $u_x=ay$, $u_y=u_z=0$, where $a>0$ is a constant shear rate. Number density $n$ and temperature $T$ are uniform in space. The peculiar velocity is $\mathbf V=\mathbf v-\mathbf u$, and the pressure tensor and pressure are
\begin{equation}
P_{ij}=m\int V_iV_jF\,d\mathbf V,\qquad p=\tfrac13(P_{xx}+P_{yy}+P_{zz})=nk_BT .
\end{equation}
With this sign convention $P_{xy}<0$ means that $x$ momentum flows towards smaller $y$.

The claim is that at long times $T\propto e^{\alpha\nu t}$, with $\nu=p/\mu$ and $\mu$ the Navier--Stokes viscosity, where $\alpha$ is the positive root of
\begin{equation}
\alpha(1+\alpha)^2=\frac23\left(\frac a\nu\right)^2 ,
\end{equation}
and that
\begin{equation}
-\frac{P_{xy}}{a}=\frac{\mu}{(1+\alpha)^2},\qquad P_{yy}=P_{zz}=\frac{p}{1+\alpha}.
\end{equation}

\subsection*{Common starting point}

I look for a distribution $F(\mathbf V,t)$ that depends on position through $\mathbf V$ alone. Since $\partial V_x/\partial y=-a$ and $v_y=V_y$, the Boltzmann equation without external force becomes
\begin{equation}
\partial_tF-aV_y\frac{\partial F}{\partial V_x}=J[F,F].
\end{equation}
The flow has zero divergence, so $n$ is constant. The pressure tensor is uniform and $(\mathbf u\cdot\nabla)\mathbf u=0$, so the velocity profile is steady.

For a pair I write $\mathbf g=\mathbf V-\mathbf V_1$ and $\mathbf G=(\mathbf V+\mathbf V_1)/2$. An elastic collision turns $\mathbf g$ into $g\boldsymbol\sigma$ with a unit vector $\boldsymbol\sigma$, and leaves $\mathbf G$ alone. Maxwell molecules are defined by a collision rate $B=g\,d\sigma_{\rm sc}/d\Omega$ that depends on $\cos\chi=\hat{\mathbf g}\cdot\boldsymbol\sigma$ and not on $g$. Exchanging $\hat{\mathbf g}$ and $\boldsymbol\sigma$ has unit Jacobian and keeps $B$, so for a test function $\psi$
\begin{equation}
\int\psi J\,d\mathbf V=\iint FF_1\int B(\hat{\mathbf g}\cdot\boldsymbol\sigma)\,[\psi(\mathbf V')-\psi(\mathbf V)]\,d\boldsymbol\sigma\,d\mathbf V\,d\mathbf V_1 ,
\end{equation}
with $\mathbf V'=\mathbf G+g\boldsymbol\sigma/2$. Two angular integrals will appear:
\begin{equation}
\omega=\int B\,d\boldsymbol\sigma,\qquad S=\int B\sin^2\chi\,d\boldsymbol\sigma .
\end{equation}

\subsection*{Route 1: moment equations and their eigenvalues}

\paragraph{Collision term.} I take $\psi=mV_iV_j$ and average over the two partners. Because
\begin{equation}
V_iV_j+V_{1i}V_{1j}=2G_iG_j+\tfrac12g_ig_j ,
\end{equation}
the collisional production of $P_{ij}$ is
\begin{equation}
C_{ij}=\frac m4\iint FF_1\int B\,(g^2\sigma_i\sigma_j-g_ig_j)\,d\boldsymbol\sigma\,d\mathbf V\,d\mathbf V_1 .
\end{equation}
By symmetry about $\hat{\mathbf g}$ the tensor $\int B\sigma_i\sigma_j\,d\boldsymbol\sigma$ has the form $\beta\delta_{ij}+\gamma\hat g_i\hat g_j$. Its trace gives $3\beta+\gamma=\omega$, and its component along $\hat{\mathbf g}$ gives $\beta+\gamma=\omega-S$. Hence $\beta=\frac12S$ and $\gamma=\omega-\frac32S$, so that
\begin{equation}
\int B\,(g^2\sigma_i\sigma_j-g_ig_j)\,d\boldsymbol\sigma=-\frac32S\left(g_ig_j-\frac13g^2\delta_{ij}\right).
\end{equation}
Here $S$ is a constant and leaves the velocity integral. The mean of $\mathbf V$ is zero, so $m\iint FF_1g_ig_j\,d\mathbf V\,d\mathbf V_1=2nP_{ij}$. I obtain
\begin{equation}
C_{ij}=-\nu(P_{ij}-p\,\delta_{ij}),\qquad \nu=\frac34nS .
\end{equation}
This $\nu$ is constant in time because $n$ is. Its identification with $p/\mu$ comes at the end of the route.

\paragraph{Closed equations.} One integration by parts in $V_x$ turns the shear term into pressure components:
\begin{equation}
\dot P_{ij}+a(\delta_{ix}P_{jy}+\delta_{jx}P_{iy})=-\nu(P_{ij}-p\,\delta_{ij}).
\end{equation}
From here I use $\tau=\nu t$ and $r=a/\nu$. One third of the trace, the $xy$ component and the $yy$ component give
\begin{equation}
\frac{d}{d\tau}\begin{pmatrix}p\\P_{xy}\\P_{yy}\end{pmatrix}
=\begin{pmatrix}0&-\frac23r&0\\0&-1&-r\\1&0&-1\end{pmatrix}
\begin{pmatrix}p\\P_{xy}\\P_{yy}\end{pmatrix}.
\end{equation}
The difference $P_{yy}-P_{zz}$ obeys $d(P_{yy}-P_{zz})/d\tau=-(P_{yy}-P_{zz})$ and dies out as $e^{-\tau}$.

\paragraph{Eigenvalues.} The characteristic equation of the matrix is
\begin{equation}
x(1+x)^2=\frac23r^2 .
\end{equation}
For $x>0$ the left side has the derivative $(1+x)(1+3x)>0$ and runs from zero to infinity, so there is one positive root $\alpha$. Dividing it out leaves
\begin{equation}
x^2+(2+\alpha)x+(1+\alpha)^2=0,
\end{equation}
whose discriminant is $-\alpha(4+3\alpha)<0$. The other two eigenvalues therefore form a complex pair with real part $-(1+\alpha/2)$, and their modes decay.

\paragraph{The growing mode is present.} The left eigenvector for $\alpha$ gives the combination
\begin{equation}
\Lambda=p-\frac{2r}{3(1+\alpha)}P_{xy}+\alpha P_{yy},\qquad \frac{d\Lambda}{d\tau}=\alpha\Lambda .
\end{equation}
With $b=r/(1+\alpha)$ the root condition reads $b^2=3\alpha/2$, and I can rewrite
\begin{equation}
\Lambda=\frac m3\int\left[(V_x-bV_y)^2+\left(1+\tfrac32\alpha\right)V_y^2+V_z^2\right]F\,d\mathbf V>0 .
\end{equation}
So each admissible initial state contains the growing mode, and $p\propto e^{\alpha\tau}$ at long times. Since $n$ is constant, $T$ grows in the same way.

\paragraph{Stresses.} On the growing mode $d/d\tau$ is multiplication by $\alpha$. The third row then gives $(1+\alpha)P_{yy}=p$, and the second gives $(1+\alpha)P_{xy}=-rP_{yy}$. Together,
\begin{equation}
P_{yy}=P_{zz}=\frac p{1+\alpha},\qquad P_{xy}=-\frac{rp}{(1+\alpha)^2},\qquad P_{xx}=\frac{1+3\alpha}{1+\alpha}\,p ,
\end{equation}
where $P_{xx}$ follows from the trace.

The Navier--Stokes viscosity is the limit of $-P_{xy}/a$ for $r\to0$ at given $p$. In that limit $\alpha\to0$, so $\mu=p/\nu$, as the claim requires. At finite $r$ the ratio is $-P_{xy}/a=\mu/(1+\alpha)^2$. Both viscosities grow in time in proportion to $T$, and their ratio stays fixed.

\subsection*{Route 2: characteristic function and a memory equation}

\paragraph{Fourier form of the collision term.} Now I work with
\begin{equation}
\varphi(\mathbf k,t)=\frac1n\int F\,e^{-i\mathbf k\cdot\mathbf V}\,d\mathbf V .
\end{equation}
Putting $\psi=e^{-i\mathbf k\cdot\mathbf V}$ into the weak form produces the angular integral
\begin{equation}
\int B(\hat{\mathbf g}\cdot\boldsymbol\sigma)\,e^{-ig\,\mathbf k\cdot\boldsymbol\sigma/2}\,d\boldsymbol\sigma
=\int B(\hat{\mathbf k}\cdot\boldsymbol\sigma)\,e^{-ik\,\mathbf g\cdot\boldsymbol\sigma/2}\,d\boldsymbol\sigma .
\end{equation}
The two sides are equal because a reflection exchanges the unit vectors $\hat{\mathbf g}$ and $\hat{\mathbf k}$, and $B$ contains no $g$. After the exchange the exponent separates into one part for $\mathbf V$ and one for $\mathbf V_1$:
\begin{equation}
\frac1n\int e^{-i\mathbf k\cdot\mathbf V}J\,d\mathbf V=n\int B(\hat{\mathbf k}\cdot\boldsymbol\sigma)\,[\varphi(\mathbf k_+)\varphi(\mathbf k_-)-\varphi(\mathbf k)]\,d\boldsymbol\sigma,\qquad \mathbf k_\pm=\frac{\mathbf k\pm k\boldsymbol\sigma}2 .
\end{equation}
I used $\varphi(0)=1$. The shear term transforms into $ak_x\,\partial\varphi/\partial k_y$ on the left side of the kinetic equation.

\paragraph{Second order in $k$.} Let $q(\mathbf k,t)=\langle(\mathbf k\cdot\mathbf V)^2\rangle$, where the brackets denote the average over $F/n$. With zero mean velocity, $\varphi=1-q/2+o(k^2)$. Since
\begin{equation}
q(\mathbf k_+)+q(\mathbf k_-)=\tfrac12\left[q(\mathbf k)+k^2q(\boldsymbol\sigma)\right],
\end{equation}
the square bracket in the collision term is $\frac14[q(\mathbf k)-k^2q(\boldsymbol\sigma)]$ to this order. I write $\theta=\langle V^2\rangle/3=k_BT/m$. Averaging $q(\boldsymbol\sigma)$ over the azimuth about $\hat{\mathbf k}$ at fixed $\chi$ gives
\begin{equation}
\overline{q(\boldsymbol\sigma)}=\cos^2\chi\;q(\hat{\mathbf k})+\tfrac12\sin^2\chi\,[3\theta-q(\hat{\mathbf k})].
\end{equation}
Hence $q(\mathbf k)-k^2\overline{q(\boldsymbol\sigma)}=\frac32\sin^2\chi\,[q(\mathbf k)-\theta k^2]$, and the collision term is $\frac38nS\,[q(\mathbf k)-\theta k^2]$. Multiplying the transformed equation by $-2$ and dividing by $\nu=\frac34nS$ leaves
\begin{equation}
\frac{\partial q}{\partial\tau}+rk_x\frac{\partial q}{\partial k_y}=-q+\theta(\tau)k^2 .
\end{equation}

\paragraph{Integration along characteristics.} Followed back by a time $s$, the wave vector $\mathbf k$ was $\mathbf K(s)=(k_x,\,k_y-rsk_x,\,k_z)$. The solution is
\begin{equation}
q(\mathbf k,\tau)=e^{-\tau}q(\mathbf K(\tau),0)+\int_0^\tau e^{-s}\,\theta(\tau-s)\,|\mathbf K(s)|^2\,ds .
\end{equation}
I evaluate it for the three Cartesian unit vectors and take one third of the sum. The left side is then $\theta$, and the tensor problem has become one scalar equation with memory:
\begin{equation}
\theta(\tau)=e^{-\tau}h(\tau)+\int_0^\tau e^{-s}\left(1+\frac{r^2s^2}3\right)\theta(\tau-s)\,ds ,
\end{equation}
\begin{equation}
h(\tau)=\tfrac13\left\langle(V_x-r\tau V_y)^2+V_y^2+V_z^2\right\rangle_0>0 ,
\end{equation}
where the subscript marks the initial distribution.

\paragraph{Growth rate.} A Laplace transform with variable $x$ turns the convolution into a product. The kernel has the transform
\begin{equation}
\int_0^\infty e^{-(1+x)s}\left(1+\frac{r^2s^2}3\right)ds=\frac1{1+x}+\frac{2r^2}{3(1+x)^3},
\end{equation}
and therefore
\begin{equation}
\hat\theta(x)=\frac{(1+x)^3\,\hat h(1+x)}{x(1+x)^2-\frac23r^2} .
\end{equation}
As $h$ is a quadratic polynomial in $\tau$, the numerator is a polynomial in $x$, and the poles are among the zeros of the denominator. On the real axis $x>0$ the kernel transform falls monotonically from a value above 1 to zero, so it equals 1 at one point, $x=\alpha$. For a complex $x$ with $\mathrm{Re}\,x\ge\alpha$ and $x\ne\alpha$ the real part of the kernel transform is below 1, because the kernel is positive and the oscillating phase lowers the integral. So $\alpha$ is the rightmost pole. Its residue is positive since $\hat h(1+\alpha)>0$, and $\theta\propto e^{\alpha\tau}$ follows with
\begin{equation}
\alpha(1+\alpha)^2=\frac23r^2 .
\end{equation}
For an isotropic start, $\hat h$ and the residue can be written out:
\begin{equation}
\frac{T(\tau)}{T(0)}\to\frac{(1+\alpha)^2}{1+3\alpha}\,e^{\alpha\tau}.
\end{equation}

\paragraph{Stresses from the same memory integral.} At long times $\theta(\tau-s)$ may be replaced by $\theta(\tau)e^{-\alpha s}$ in the solution for $q$. The coefficients of $k_y^2$ and $k_z^2$ are $\langle V_y^2\rangle$ and $\langle V_z^2\rangle$, and that of $k_xk_y$ is $2\langle V_xV_y\rangle$:
\begin{equation}
\langle V_y^2\rangle=\langle V_z^2\rangle=\theta\int_0^\infty e^{-(1+\alpha)s}ds=\frac\theta{1+\alpha},
\end{equation}
\begin{equation}
\langle V_xV_y\rangle=-r\theta\int_0^\infty s\,e^{-(1+\alpha)s}ds=-\frac{r\theta}{(1+\alpha)^2}.
\end{equation}
Multiplication by $nm$ gives $P_{yy}$, $P_{zz}$ and $P_{xy}$. The limit $r\to0$ of $-P_{xy}/a$ is $p/\nu$, which I call $\mu$, and the claim is recovered.

\subsection*{Hydrogen in the Navier--Stokes limit}

I model H$_2$ as a gas of structureless Maxwell molecules. At an instant on the growing solution I set $p=$ 100 Pa, $T=$ 300 K and $a=$ 10⁵ s$^{-1}$, with an assumed viscosity $\mu=$ 9 × 10⁻⁶ Pa\,s. Then $\nu=p/\mu=$ 1.11 × 10⁷ s$^{-1}$ and $r=$ 0.00900.

The substitution $\alpha=\frac23(\cosh w-1)$ turns the cubic into $\cosh3w=1+9r^2$, so
\begin{equation}
\alpha=\frac43\sinh^2\left[\frac16\,\mathrm{arcosh}(1+9r^2)\right].
\end{equation}
This gives $\alpha=$ 5.40 × 10⁻⁵. For $r\to0$ the factor $(1+\alpha)^2$ tends to 1, and the cubic reduces to
\begin{equation}
\alpha_{\rm NS}=\frac23\left(\frac a\nu\right)^2 .
\end{equation}
Here $\alpha_{\rm NS}=$ 5.40 × 10⁻⁵. By the cubic $\alpha_{\rm NS}/\alpha=(1+\alpha)^2$, so the limiting form is too large by the fraction 1.08 × 10⁻⁴.

The limit is the balance of viscous heating. Setting $\frac32nk_B\dot T=\mu a^2$ and using $\mu=nk_BT/\nu$ gives $\dot T/T=\alpha_{\rm NS}\nu$. The model gas heats at 1.80 × 10⁵ K\,s$^{-1}$ at this instant, and its temperature grows by a factor $e$ in 1.67 ms. The normal stress difference $P_{xx}-P_{yy}=3\alpha p/(1+\alpha)$ is 0.0162 Pa.

\subsection*{What each route assumes}

Both routes take the Boltzmann equation with elastic binary collisions, structureless molecules, a spatially uniform $F(\mathbf V,t)$, constant $a$, and a rate $B$ that is independent of $g$ with finite $\omega$.

Route 1 further assumes finite second moments and an $F$ that falls fast enough at large $V$ for the boundary term of the integration by parts to vanish. It uses the independence of $g$ where $S$ leaves the velocity integral. The long-time form then rests on the spectrum of a constant three-by-three matrix.

Route 2 assumes that $\varphi$ has a second-order expansion at $\mathbf k=0$ which may be differentiated term by term in $t$ and $\mathbf k$, and that $\theta$ has a Laplace transform. It uses the independence of $g$ where $\hat{\mathbf g}$ and $\hat{\mathbf k}$ change places. The long-time form then rests on the positive memory kernel.